# Phonon transmission law from the temperature dependence of thermal conductance: verification in Python

```python
"""Inverting a power-law phonon conductance.

Result under test: if the total phonon transmission is A*w**s (s > -1), then
    G(T) = (kB*A/2pi) * (kB*T/hbar)**(s+1) * Gamma(s+3) * zeta(s+2),
so the log-log slope of G gives s + 1 and the amplitude then gives A.
Symbols: w angular frequency in rad/ps, A in ps**s, T temperature in K,
G thermal conductance in W/K, x = hbar*w/(kB*T), F(s) = Gamma(s+3)*zeta(s+2).
Lengths are in nm and speeds in nm/ps (equal to km/s).
Example: synthetic data for a ballistic neck of cubic SiC (s = 2).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, zeta, digamma, jnp_zeros

kB, hbar, h = const.k, const.hbar, const.h
PS = 1e-12


def thermal_w(T):
    """kB*T/hbar in rad/ps."""
    return kB * T / hbar * PS


def F(s):
    return gamma(s + 3) * zeta(s + 2)


def G_formula(T, A, s):
    return kB * A / (2 * np.pi) * thermal_w(T) ** (s + 1) / PS * F(s)


# ---- 1. closed form against a numerical derivative of the heat current ----
def heat_current(T, A, s):
    """One-bath heat current in W from the Bose function."""
    w0 = thermal_w(T)

    def f(w):
        return w * A * w ** s / np.expm1(w / w0)
    total = sum(quad(f, a * w0, b * w0, epsabs=0, epsrel=1e-11, limit=200)[0]
                for a, b in ((0, 1), (1, 10), (10, 60)))
    return hbar / (2 * np.pi) * total / PS ** 2


worst = 0.0
for s_test in (-0.5, 0.0, 0.5, 1.0, 2.0, 3.7):
    for T in (3.0, 17.0):
        dT = 1e-3 * T
        numeric = (heat_current(T + dT, 0.7, s_test)
                   - heat_current(T - dT, 0.7, s_test)) / (2 * dT)
        worst = max(worst, abs(numeric / G_formula(T, 0.7, s_test) - 1))
assert worst < 3e-5          # finite-difference error is a few 1e-6 at most
quantum = np.pi ** 2 * kB ** 2 / (3 * h)
dT = 1e-3
one_channel = (heat_current(1 + dT, 1, 0) - heat_current(1 - dT, 1, 0)) / (2 * dT)
assert abs(one_channel / quantum - 1) < 1e-5


def window(x):
    """e^x/(e^x-1)^2."""
    return 1 / (4 * np.sinh(x / 2) ** 2)


# At s = -1 each decade of small x adds ln 10: logarithmic divergence.
for low in (1e-3, 1e-5):
    decade = quad(lambda x: x * window(x), low / 10, low)[0]
    assert abs(decade - np.log(10)) < 1e-5

# ---- 2. conductance for any smooth transmission, by Gauss quadrature ----
nodes, weights = np.polynomial.legendre.leggauss(500)
x_grid, x_wt = 30 * (nodes + 1), 30 * weights


def G_numeric(T, transmission):
    w0 = thermal_w(T)
    integral = np.sum(x_wt * x_grid ** 2 * window(x_grid)
                      * transmission(w0 * x_grid))
    return kB / (2 * np.pi) * w0 / PS * integral


# Log-periodic ripple cos(b ln w) on top of w**2, and its damping in G.
b = 6.0
F_complex = complex(mp.gamma(5 + 1j * b) * mp.zeta(4 + 1j * b))
damping = abs(F_complex) / F(2)
for T in (7.0, 10.0, 15.0):
    rippled = G_numeric(T, lambda w: w ** 2 * (1 + 0.3 * np.cos(b * np.log(w))))
    seen = rippled / G_numeric(T, lambda w: w ** 2) - 1
    expected = 0.3 * (thermal_w(T) ** (1j * b) * F_complex / F(2)).real
    assert abs(seen - expected) < 1e-6

# Mean of ln x over the thermal weight equals d ln F/ds.
L = digamma(5) + float(mp.diff(mp.zeta, 4) / mp.zeta(4))
thermal_weight = x_wt * x_grid ** 4 * window(x_grid)
mean_log = np.sum(thermal_weight * np.log(x_grid)) / thermal_weight.sum()
assert abs(mean_log - L) < 1e-6


# ---- 3. elastic mode count of cubic SiC through a (001) plane ----
def christoffel(q, c):
    """Dynamical matrix over density; c = (c11, c12, c44)/density."""
    c11, c12, c44 = c
    D = (c12 + c44) * q[..., :, None] * q[..., None, :]
    diagonal = (c11 - c44) * q ** 2 + c44 * np.sum(q ** 2, -1, keepdims=True)
    for i in range(3):
        D[..., i, i] = diagonal[..., i]
    return D


def mode_constant(c, n):
    """K in ps^2/nm^2; transmission = area*K*w^2/(4 pi)."""
    t, wt = np.polynomial.legendre.leggauss(n)
    mu, wmu = (t + 1) / 2, wt / 2
    phi = (np.arange(n) + 0.5) * np.pi / 2 / n
    M, P = np.meshgrid(mu, phi, indexing="ij")
    R = np.sqrt(1 - M ** 2)
    q = np.stack([R * np.cos(P), R * np.sin(P), M], -1)
    val, vec = np.linalg.eigh(christoffel(q, c))
    speed = np.sqrt(val)
    z = np.array([0.0, 0.0, 1.0])
    # The matrix is quadratic in q, so this central difference is exact.
    slope = (christoffel(q + z, c) - christoffel(q - z, c)) / 2
    vz = np.einsum("...ia,...ij,...ja->...a", vec, slope, vec) / (2 * speed)
    flux = np.sum(np.abs(vz) / speed ** 3, -1)
    return np.sum(wmu[:, None] * flux) * 2 * np.pi / n / np.pi


def mode_constant_by_counting(c, n):
    """Count forward waves for each in-plane wavevector at w = 1."""
    qmax = 1.05 / np.sqrt(min((c[0] - c[1]) / 2, c[2]))
    g = (np.arange(n) + 0.5) / n * qmax
    X, Y = np.meshgrid(g, g, indexing="ij")
    Z = np.arange(4.0)       # trial values of (qz/qmax)^2
    dets = []
    for zz in Z:
        q = np.stack([X, Y, np.full_like(X, np.sqrt(zz) * qmax)], -1)
        dets.append(np.linalg.det(christoffel(q, c) - np.eye(3)))
    coef = np.tensordot(np.linalg.inv(np.vander(Z, 4)), np.array(dets), 1)
    comp = np.zeros(X.shape + (3, 3))
    comp[..., 1, 0] = comp[..., 2, 1] = 1
    for k in range(3):
        comp[..., 0, k] = -coef[k + 1] / coef[0]
    roots = np.linalg.eigvals(comp)
    forward = np.sum((np.abs(roots.imag) < 1e-7) & (roots.real > 0))
    return 4 * np.pi * forward * 4 * (qmax / n) ** 2 / (2 * np.pi) ** 2


c11, c12, c44, density = 390.0, 140.0, 250.0, 3.2    # GPa and g/cm^3, rough
c = np.array([c11, c12, c44]) / density              # (km/s)^2
K_coarse, K = mode_constant(c, 60), mode_constant(c, 120)
K_count = mode_constant_by_counting(c, 240)
assert abs(K_coarse / K - 1) < 2e-3
assert abs(K_count / K - 1) < 5e-3                   # pixel error of the count
iso = np.array([c[0], c[0] - 2 * c[2], c[2]])
assert abs(mode_constant(iso, 40) / (1 / iso[0] + 2 / iso[2]) - 1) < 1e-6
cL2 = (3 * c[0] + 2 * c[1] + 4 * c[2]) / 5
cT2 = (c[0] - c[1] + 3 * c[2]) / 5
K_iso = 1 / cL2 + 2 / cT2

diameter = 500.0
area = np.pi * diameter ** 2 / 4
A_true = area * K / (4 * np.pi)

# ---- 4. synthetic measurement and inversion ----
temps = np.array([6.0, 7.0, 8.5, 10.0, 12.0, 14.0, 17.0, 20.0])
N, sigma = len(temps), 0.01
G_clean = np.array([G_numeric(T, lambda w: A_true * w ** 2) for T in temps])
rng = np.random.default_rng(12)
noisy = G_clean * np.exp(sigma * rng.standard_normal(N))
G_data = np.array([float(f"{g * 1e9:.4g}") for g in noisy]) * 1e-9

t_log = np.log(temps) - np.log(temps).mean()
T_geo = np.exp(np.log(temps).mean())
w_geo = thermal_w(T_geo)


def invert(G):
    """Return s, ln A with s free, and ln A with s fixed at 2."""
    lnG = np.log(G)
    s = lnG @ t_log / (t_log @ t_log) - 1
    lnA = (lnG.mean(-1) + np.log(2 * np.pi * PS / kB)
           - (s + 1) * np.log(w_geo) - np.log(F(s)))
    fixed = np.mean(lnG - np.log(G_formula(temps, 1.0, 2.0)), -1)
    return s, lnA, fixed


s_fit, lnA_free, lnA_fixed = invert(G_data)
sd_s = sigma / np.sqrt(t_log @ t_log)


def sd_transmission(w):
    return np.sqrt(sigma ** 2 / N + (np.log(w / w_geo) - L) ** 2 * sd_s ** 2)


sd_fixed = sigma / np.sqrt(N)
w_best = w_geo * np.exp(L)
assert abs(s_fit - 2) < 4 * sd_s
assert abs(lnA_free - np.log(A_true)) < 4 * sd_transmission(1.0)
assert abs(lnA_fixed - np.log(A_true)) < 4 * sd_fixed
d_fit = np.sqrt(16 * np.exp(lnA_fixed) / K)

# Error formulas against repeated simulated measurements.
many = G_clean * np.exp(sigma * rng.standard_normal((20000, N)))
s_many, lnA_many, fixed_many = invert(many)
assert abs(s_many.std() / sd_s - 1) < 0.03
assert abs(fixed_many.std() / sd_fixed - 1) < 0.03
for w in (PS, 1.0, w_best):
    spread = (lnA_many + s_many * np.log(w)).std()
    assert abs(spread / sd_transmission(w) - 1) < 0.03

# ---- 5. neglected effects, by refitting noiseless modified data ----
# Perimeter term for scalar waves in a long guide with free walls, checked
# on a disc. For elastic waves in a short neck it gives only the scale.
free_modes = [0.0] + list(jnp_zeros(0, 15))
for m in range(1, 42):
    free_modes += 2 * list(jnp_zeros(m, 15))
free_modes = np.array(free_modes)
qR = np.linspace(25, 40, 301)
excess = np.array([np.sum(free_modes < v) for v in qR]) - qR ** 2 / 4
assert abs(np.mean(excess / (qR / 2)) - 1) < 0.1     # next term is a constant

f_edge, mfp_um, delta_T = 8.0, 100.0, 0.5            # THz, um, K (rough)
w_edge = 2 * np.pi * f_edge
c_mean = np.sqrt(3 / K)


def dispersive(w):
    r = np.minimum(w / w_edge, 1.0)
    return np.where(w < w_edge, A_true * w ** 2 * (np.arcsin(r) / r) ** 2, 0.0)


def with_perimeter(w):
    return A_true * w ** 2 * (1 + 4 * c_mean / (diameter * w))


hot, cold = temps + delta_T / 2, temps - delta_T / 2
# Diffusive spreading resistance: an overestimate here, because the free path
# is much longer than the neck diameter.
series = 3 * np.pi * diameter / (16 * mfp_um * 1e3)
modified = {
    "dispersion": np.array([G_numeric(T, dispersive) for T in temps]),
    "perimeter": np.array([G_numeric(T, with_perimeter) for T in temps]),
    "finite dT": G_clean * (hot ** 4 - cold ** 4) / (4 * temps ** 3 * delta_T),
    "spreading": G_clean / (1 + series),
}
shifts = {}
for name, G_mod in modified.items():
    s_m, _, fixed_m = invert(G_mod)
    shifts[name] = (s_m - 2, 100 * np.expm1(fixed_m - np.log(A_true)))
assert shifts["dispersion"][0] > 0 > shifts["perimeter"][0]
assert max(abs(v[0]) for v in shifts.values()) < 0.1

# ---- 6. numbers for the text ----
print(f"largest relative error of closed form: {worst:.1e}")
print(f"conductance quantum / T: {quantum * 1e12:.4f} pW/K^2")
print(f"F(2) = Gamma(5) zeta(4): {F(2):.4f}")
print(f"ripple b: {b:.1f}, damping factor in G: {damping:.4f}")
print(f"30 % transmission ripple seen in G as: {30 * damping:.2f} %")
print(f"SiC c11, c12, c44 (rough): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"SiC density (rough): {density:.1f} g/cm^3")
print(f"K, 120 mesh: {K:.6f} ps^2/nm^2")
print(f"K shift, 60 to 120 mesh: {100 * (K / K_coarse - 1):.4f} %")
print(f"K by counting waves: {K_count:.6f} ps^2/nm^2")
print(f"K, isotropic average: {K_iso:.6f} ps^2/nm^2")
print(f"isotropic K relative to full K: {100 * (K_iso / K - 1):.2f} %")
print(f"mean speed sqrt(3/K): {c_mean:.3f} km/s")
print(f"neck diameter: {diameter:.0f} nm, area: {area:.0f} nm^2")
print(f"A used to make the data: {A_true:.2f} ps^2")
print(f"random error of each G: {100 * sigma:.1f} %")
for T, g in zip(temps, G_data):
    print(f"data T = {T:4.1f} K, G = {g * 1e9:.4g} nW/K")
print(f"geometric mean temperature: {T_geo:.4f} K")
print(f"kB T/hbar there: {w_geo:.4f} rad/ps")
print(f"fitted G there: {np.exp(np.log(G_data).mean()) * 1e9:.3f} nW/K")
print(f"log-log slope: {s_fit + 1:.4f}")
print(f"s: {s_fit:.4f} +- {sd_s:.4f}")
print(f"F at fitted s: {F(s_fit):.4f}")
print(f"A, s free: {np.exp(lnA_free):.2f} ps^s")
print(f"its random error: {100 * sd_transmission(1.0):.2f} %")
print(f"log error of A if quoted at 1 rad/s: {sd_transmission(PS):.3f}")
print(f"A, s = 2: {np.exp(lnA_fixed):.2f} ps^2")
print(f"same in SI: {np.exp(lnA_fixed) * PS ** 2:.4e} s^2")
print(f"its random error: {100 * sd_fixed:.2f} %")
print(f"A if F is left out, s = 2: {np.exp(lnA_fixed) * F(2):.0f} ps^2")
print(f"diameter from A, random error only: {d_fit:.2f} +- {d_fit * sd_fixed / 2:.2f} nm")
print(f"L: {L:.4f}, exp(L): {np.exp(L):.4f}")
print(f"best-known frequency: {w_best:.3f} rad/ps")
print(f"fitted transmission there: {np.exp(lnA_free) * w_best ** s_fit:.0f}")
print(f"its random error: {100 * sd_transmission(w_best):.2f} %")
print(f"wavelength there: {2 * np.pi * c_mean / w_best:.2f} nm")
print(f"rough zone edge: {f_edge:.0f} THz, free path: {mfp_um:.0f} um")
print(f"temperature difference: {delta_T:.1f} K")
for name, (ds, dA) in shifts.items():
    print(f"{name}: shift of s {ds:+.4f}, of A at s = 2 {dA:+.2f} %")
print("checks complete")
```

Printed output:

```
largest relative error of closed form: 2.9e-06
conductance quantum / T: 0.9464 pW/K^2
F(2) = Gamma(5) zeta(4): 25.9758
ripple b: 6.0, damping factor in G: 0.0347
30 % transmission ripple seen in G as: 1.04 %
SiC c11, c12, c44 (rough): 390, 140, 250 GPa
SiC density (rough): 3.2 g/cm^3
K, 120 mesh: 0.041013 ps^2/nm^2
K shift, 60 to 120 mesh: -0.0010 %
K by counting waves: 0.041013 ps^2/nm^2
K, isotropic average: 0.038531 ps^2/nm^2
isotropic K relative to full K: -6.05 %
mean speed sqrt(3/K): 8.553 km/s
neck diameter: 500 nm, area: 196350 nm^2
A used to make the data: 640.83 ps^2
random error of each G: 1.0 %
data T =  6.0 K, G = 17.73 nW/K
data T =  7.0 K, G = 28.45 nW/K
data T =  8.5 K, G = 50.78 nW/K
data T = 10.0 K, G = 82.68 nW/K
data T = 12.0 K, G = 144.1 nW/K
data T = 14.0 K, G = 222.5 nW/K
data T = 17.0 K, G = 400.7 nW/K
data T = 20.0 K, G = 648 nW/K
geometric mean temperature: 10.9316 K
kB T/hbar there: 1.4312 rad/ps
fitted G there: 107.346 nW/K
log-log slope: 2.9845
s: 1.9845 +- 0.0089
F at fitted s: 25.4016
A, s free: 659.73 ps^s
its random error: 1.64 %
log error of A if quoted at 1 rad/s: 0.262
A, s = 2: 641.57 ps^2
same in SI: 6.4157e-22 s^2
its random error: 0.35 %
A if F is left out, s = 2: 16665 ps^2
diameter from A, random error only: 500.29 +- 0.88 nm
L: 1.4424, exp(L): 4.2310
best-known frequency: 6.055 rad/ps
fitted transmission there: 23524
its random error: 0.35 %
wavelength there: 8.87 nm
rough zone edge: 8 THz, free path: 100 um
temperature difference: 0.5 K
dispersion: shift of s +0.0197, of A at s = 2 +1.08 %
perimeter: shift of s -0.0137, of A at s = 2 +1.43 %
finite dT: shift of s -0.0012, of A at s = 2 +0.07 %
spreading: shift of s +0.0000, of A at s = 2 -0.29 %
checks complete
```
